# Locating the Vacancy–Interstitial Boundary Across a Growing Silicon Crystal: a numerical check

```python
"""
Vacancy/interstitial boundary in a silicon crystal growing from the melt.

Result under test: with axial gradient G(r) = Gc + (Ge-Gc)*(r/R)**2 and critical
ratio xi, the frozen-in excess Delta = C_V - C_I changes sign at
    r_b = R*sqrt((V/xi - Gc)/(Ge - Gc)),   vacancy-rich inside,
when radial diffusion is neglected.
V: growth speed, R: crystal radius, C_V, C_I: vacancy and interstitial
concentrations, in units of the interstitial equilibrium value at melting.
The independent road is a finite-volume solution of steady defect transport,
    V dDelta/dz = div grad(D_V C_V - D_I C_I),   C_V C_I = K(T),
with equilibrium at the interface. Lengths in mm, times in min.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq
from scipy.constants import k as k_joule, e as charge

# ---------------- inputs (round, rough typical values) ----------------
R = 150.0            # mm
V = 0.38             # mm/min
Gc, Ge = 2.5, 4.0    # K/mm
xi = 0.13            # mm^2/(K min)
R_small, Ge_small = 100.0, 3.5   # limiting case: narrower crystal
Tm = 1685.0          # K
E_form = 4.0         # eV, both defects
D_I_cm, D_V_cm = 5e-4, 4e-5      # cm^2/s
D_I, D_V = D_I_cm * 100 * 60, D_V_cm * 100 * 60    # mm^2/min
k_eV = k_joule / charge
a = E_form / (k_eV * Tm**2)      # 1/K
rho = (a * D_I + xi) / (a * D_V + xi)   # C_V/C_I at melting implied by xi
Z = 5.0 / (a * Gc)               # mm, length of crystal in the transport model


def gradient(r, power=2, radius=R, edge=Ge):
    return Gc + (edge - Gc) * (r / radius)**power


def boundary(speed=V, crit=xi, power=2, radius=R, edge=Ge):
    return radius * ((speed / crit - Gc) / (edge - Gc))**(1.0 / power)


def transport(speed, nr, nz, radial, surface_sink=False, radius=R, edge=Ge):
    """Return cell radii and the excess Delta leaving the cold end."""
    dr, h = radius / nr, Z / nz
    r = (np.arange(nr) + 0.5) * dr
    z = (np.arange(nz) + 0.5) * h
    G = gradient(r, radius=radius, edge=edge)
    K = (rho * np.exp(-2 * a * G[:, None] * z[None, :])).ravel()

    # axial diffusion: fixed value at interface, no diffusive flux at cold end
    main = -2.0 * np.ones(nz)
    main[0], main[-1] = -3.0, -1.0
    az = sp.diags([np.ones(nz - 1), main, np.ones(nz - 1)], [-1, 0, 1]) / h**2
    # axial convection: central faces, outflow at cold end
    cmain = np.zeros(nz)
    cmain[0] = cmain[-1] = 1.0
    bz = sp.diags([-np.ones(nz - 1), cmain, np.ones(nz - 1)],
                  [-1, 0, 1]) / (2 * h)
    lap = sp.kron(sp.identity(nr), az)
    conv = speed * sp.kron(sp.identity(nr), bz)

    source = np.zeros((nr, nz))
    phi_interface = D_V * rho - D_I
    source[:, 0] += 2 * phi_interface / h**2 + speed * (rho - 1) / h
    if radial:
        faces = np.arange(nr + 1) * dr
        inner = faces[:-1] / (r * dr**2)
        outer = faces[1:] / (r * dr**2)
        diag = -(inner + outer)
        if surface_sink:
            diag[-1] = -(inner[-1] + 2 * outer[-1])
            source[-1, :] += (2 * outer[-1] * phi_interface
                              * np.exp(-a * edge * z))
        else:
            diag[-1] = -inner[-1]
        ar = sp.diags([inner[1:], diag, outer[:-1]], [-1, 0, 1])
        lap = lap + sp.kron(ar, sp.identity(nz))
    lap, conv, source = lap.tocsr(), conv.tocsr(), source.ravel()

    def residual(delta):
        root = np.sqrt(delta**2 + 4 * K)
        cv, ci = (root + delta) / 2, (root - delta) / 2
        res = lap @ (D_V * cv - D_I * ci) - conv @ delta + source
        slope = (D_V * cv + D_I * ci) / root
        return res, slope

    delta = (rho - 1) * np.sqrt(K / rho)
    res, slope = residual(delta)
    for _ in range(80):
        if np.max(np.abs(res)) < 1e-9:
            break
        jac = (lap @ sp.diags(slope) - conv).tocsc()
        step = spsolve(jac, -res)
        factor = 1.0
        for _ in range(8):
            trial = delta + factor * step
            new_res, new_slope = residual(trial)
            if np.linalg.norm(new_res) < np.linalg.norm(res):
                break
            factor /= 2
        delta, res, slope = trial, new_res, new_slope
    assert np.max(np.abs(res)) < 1e-9, "transport solution not converged"
    return r, delta.reshape(nr, nz)[:, -1]


def first_crossing(r, d, diffusing=False):
    """First radius, going outward, where the excess turns negative.

    Returns nan if there is none. With radial diffusion the flux potential,
    not the excess, has a continuous slope, so that is interpolated.
    """
    hits = np.where((d[:-1] > 0) & (d[1:] <= 0))[0]
    if len(hits) == 0:
        return np.nan
    i = hits[0]
    p = np.where(d > 0, D_V * d, D_I * d) if diffusing else d
    return r[i] + (r[i + 1] - r[i]) * p[i] / (p[i] - p[i + 1])


def show(value, form):
    return "none found" if np.isnan(value) else format(value, form) + " mm"


# ---------------- closed-form results ----------------
r_b = boundary()
V_low, V_high = xi * Gc, xi * Ge
area_fraction = (V / xi - Gc) / (Ge - Gc)
sensitivity = R**2 / (2 * xi * (Ge - Gc) * r_b)

# ---------------- test: transport without radial diffusion ----------------
r, d_col = transport(V, 80, 160, radial=False)
r_col = first_crossing(r, d_col)
# second-order grid error of about 0.1 % in V/G moves the root by some 0.3 mm
assert abs(r_col - r_b) < 0.5
assert d_col[0] > 0 and d_col[-1] < 0

# both ends of the speed window
_, d_slow = transport(0.97 * V_low, 20, 160, radial=False)
_, d_fast = transport(1.03 * V_high, 20, 160, radial=False)
assert np.all(d_slow < 0) and np.all(d_fast > 0)

# frozen-in excess depends on V and G only through V/G
V_other = 0.40
r2, d_other = transport(V_other, 80, 160, radial=False)
ratio1, ratio2 = V / gradient(r), V_other / gradient(r2)
inside = (ratio2 > ratio1.min()) & (ratio2 < ratio1.max())
d_interp = np.interp(ratio2[inside], ratio1[::-1], d_col[::-1])
collapse_error = np.max(np.abs(d_interp - d_other[inside]))
assert inside.sum() > 20 and collapse_error < 2e-3

# ---------------- test: area and sensitivity ----------------
edges = np.linspace(0, R, 200001)
mid = (edges[1:] + edges[:-1]) / 2
ring = edges[1:]**2 - edges[:-1]**2
area_sum = ring[V / gradient(mid) > xi].sum() / R**2
assert abs(area_sum - area_fraction) < 2e-5


def root_radius(speed, power=2):
    return brentq(lambda x: speed / gradient(x, power) - xi, 0, R, xtol=1e-12)


dV = 1e-4
slope_num = (root_radius(V + dV) - root_radius(V - dV)) / (2 * dV)
assert abs(slope_num / sensitivity - 1) < 1e-4
r_quartic = boundary(power=4)
assert abs(root_radius(V, 4) - r_quartic) < 1e-8

# ---------------- neglected effects: radial diffusion ----------------
r, d_base = transport(V, 80, 120, radial=False)
r_base = first_crossing(r, d_base)
r, d_closed = transport(V, 80, 120, radial=True)
r, d_sink = transport(V, 80, 120, radial=True, surface_sink=True)
r_closed = first_crossing(r, d_closed, True)
r_sink = first_crossing(r, d_sink, True)
shift_closed, shift_sink = r_closed - r_base, r_sink - r_base

nr_coarse = 60
rc, dc0 = transport(V, nr_coarse, 90, radial=False)
rc, dc1 = transport(V, nr_coarse, 90, radial=True)
shift_coarse = first_crossing(rc, dc1, True) - first_crossing(rc, dc0)
# the excess has a kink at the boundary, placed only to within a radial cell
assert abs(shift_coarse - shift_closed) < R / nr_coarse

small = dict(radius=R_small, edge=Ge_small)
rs, ds_closed = transport(V, 80, 120, radial=True, **small)
rs, ds_sink = transport(V, 80, 120, radial=True, surface_sink=True, **small)
small_rule = boundary(**small)
small_closed = first_crossing(rs, ds_closed, True)
small_sink = first_crossing(rs, ds_sink, True)

# ---------------- neglected effects: stress and interface shape ----------------
pressure, atom_volume = 5e6, 0.02e-27           # Pa, m^3
stress_exponent = pressure * atom_volume / (k_joule * Tm)


def critical_ratio(c_ratio):
    return a * (D_I - c_ratio * D_V) / (c_ratio - 1)


xi_up = critical_ratio(rho * np.exp(-stress_exponent))
xi_down = critical_ratio(rho * np.exp(stress_exponent))
deflection = 5.0                                # mm, parabolic interface
tilt = np.arctan(2 * deflection * r_b / R**2)
shift_tilt = boundary(speed=V * np.cos(tilt)**2) - r_b
T_end = Tm / (1 + Gc * Z / Tm)

# ---------------- output ----------------
print(f"crystal radius R = {R:.0f} mm")
print(f"growth speed V = {V:.2f} mm/min")
print(f"gradient at axis, edge = {Gc:.1f}, {Ge:.1f} K/mm")
print(f"critical ratio xi = {xi:.2f} mm^2/(K min)")
print(f"V/G at axis, edge = {V/Gc:.4f}, {V/Ge:.4f} mm^2/(K min)")
print(f"gradient at boundary V/xi = {V/xi:.4f} K/mm")
print(f"boundary radius r_b = {r_b:.2f} mm = {r_b/10:.3f} cm")
print(f"r_b/R = {r_b/R:.4f}, ring width = {R-r_b:.2f} mm")
print(f"vacancy-rich area fraction = {area_fraction:.4f}")
print(f"same fraction from ring sum = {area_sum:.4f}")
print(f"speed window = {V_low:.3f} to {V_high:.3f} mm/min")
print(f"dr_b/dV = {sensitivity:.1f} mm per (mm/min)")
print(f"r_b for V +1 %, -1 % = {boundary(1.01*V):.2f}, {boundary(0.99*V):.2f} mm")
print("-- defect transport model (excess in units of C_I at melting) --")
print(f"melting temperature = {Tm:.0f} K, formation energy = {E_form:.1f} eV")
print(f"D_I, D_V = {D_I_cm:.1e}, {D_V_cm:.1e} cm^2/s")
print(f"D_I, D_V = {D_I:.2f}, {D_V:.2f} mm^2/min")
print(f"a = E/(k Tm^2) = {a:.5f} 1/K")
print(f"implied C_V/C_I at melting = {rho:.4f}")
print(f"model length = {Z:.1f} mm, axis temperature at its end = {T_end:.0f} K")
print(f"transit time = {Z/V:.0f} min, sqrt(D_I t) = {np.sqrt(D_I*Z/V):.1f} mm")
print(f"boundary, no radial diffusion = {r_col:.2f} mm")
print(f"excess at axis, edge = {d_col[0]:.4f}, {d_col[-1]:.4f}")
print(f"second speed for V/G collapse = {V_other:.2f} mm/min")
print(f"largest collapse mismatch = {collapse_error:.1e}")
print("-- radial diffusion --")
print(f"closed surface: r_b = {show(r_closed, '.1f')}, shift = {show(shift_closed, '+.1f')}")
print(f"same on coarser grid: shift = {show(shift_coarse, '+.1f')}")
print(f"equilibrium surface: r_b = {show(r_sink, '.1f')}, shift = {show(shift_sink, '+.1f')}")
print(f"lowest excess, closed = {d_closed.min():.5f}, equilibrium = {d_sink.min():.5f}")
print(f"limiting case: R = {R_small:.0f} mm, edge gradient = {Ge_small:.1f} K/mm")
print(f"  local rule r_b = {small_rule:.1f} mm, ring width = {R_small-small_rule:.1f} mm")
print(f"  closed surface r_b = {show(small_closed, '.1f')}, lowest excess = {ds_closed.min():.5f}")
print(f"  equilibrium surface r_b = {show(small_sink, '.1f')}, lowest excess = {ds_sink.min():.1e}")
print("-- other neglected effects --")
print(f"r_b for xi = 0.12, 0.14: {boundary(crit=0.12):.1f}, {boundary(crit=0.14):.1f} mm")
print(f"r_b for fourth-power profile = {r_quartic:.1f} mm")
print(f"stress = {pressure/1e6:.0f} MPa, atomic volume = {atom_volume*1e27:.2f} nm^3")
print(f"stress exponent p*Omega/(k Tm) = {stress_exponent:.5f}")
print(f"xi under stress, two signs = {xi_down:.4f}, {xi_up:.4f} mm^2/(K min)")
print(f"r_b for these = {boundary(crit=xi_down):.1f}, {boundary(crit=xi_up):.1f} mm")
print(f"interface deflection = {deflection:.0f} mm, tilt at r_b = {np.degrees(tilt):.2f} deg")
print(f"shift using normal components = {shift_tilt:+.2f} mm")
print("all tests passed")
```

Running it gives:

```
crystal radius R = 150 mm
growth speed V = 0.38 mm/min
gradient at axis, edge = 2.5, 4.0 K/mm
critical ratio xi = 0.13 mm^2/(K min)
V/G at axis, edge = 0.1520, 0.0950 mm^2/(K min)
gradient at boundary V/xi = 2.9231 K/mm
boundary radius r_b = 79.66 mm = 7.966 cm
r_b/R = 0.5311, ring width = 70.34 mm
vacancy-rich area fraction = 0.2821
same fraction from ring sum = 0.2821
speed window = 0.325 to 0.520 mm/min
dr_b/dV = 724.2 mm per (mm/min)
r_b for V +1 %, -1 % = 82.37, 76.86 mm
-- defect transport model (excess in units of C_I at melting) --
melting temperature = 1685 K, formation energy = 4.0 eV
D_I, D_V = 5.0e-04, 4.0e-05 cm^2/s
D_I, D_V = 3.00, 0.24 mm^2/min
a = E/(k Tm^2) = 0.01635 1/K
implied C_V/C_I at melting = 1.3369
model length = 122.3 mm, axis temperature at its end = 1426 K
transit time = 322 min, sqrt(D_I t) = 31.1 mm
boundary, no radial diffusion = 79.96 mm
excess at axis, edge = 0.0425, -0.0973
second speed for V/G collapse = 0.40 mm/min
largest collapse mismatch = 5.7e-05
-- radial diffusion --
closed surface: r_b = 67.4 mm, shift = -12.7 mm
same on coarser grid: shift = -12.7 mm
equilibrium surface: r_b = 74.1 mm, shift = -6.1 mm
lowest excess, closed = -0.06754, equilibrium = -0.01807
limiting case: R = 100 mm, edge gradient = 3.5 K/mm
  local rule r_b = 65.0 mm, ring width = 35.0 mm
  closed surface r_b = 53.3 mm, lowest excess = -0.03113
  equilibrium surface r_b = none found, lowest excess = 2.0e-04
-- other neglected effects --
r_b for xi = 0.12, 0.14: 100.0, 56.7 mm
r_b for fourth-power profile = 109.3 mm
stress = 5 MPa, atomic volume = 0.02 nm^3
stress exponent p*Omega/(k Tm) = 0.00430
xi under stress, two signs = 0.1277, 0.1323 mm^2/(K min)
r_b for these = 84.4, 74.7 mm
interface deflection = 5 mm, tilt at r_b = 2.03 deg
shift using normal components = -0.35 mm
all tests passed
```
